# Choosing the overlap threshold when reweighting thermodynamic factors over cluster-expansion uncertainty: a numerical check

```python
# Result under test: the posterior of the thermodynamic factor
#   Phi = x(1-x)/(kT) d(Delta mu)/dx = (1-m^2) N / Var(M),  m = 2x-1,
# of an fcc lattice alloy follows from Gaussian posterior draws of the cluster
# coefficients by reweighting Monte Carlo samples, if the overlap is adequate.
# Spins: +1 = B, -1 = A; M = sum of spins; T = (first-shell pair sum,
# second-shell pair sum, triangle sum, third-shell pair sum).
# Sampling weight: exp(-lam.T + h M), lam = coefficient/kT.
# Kish fraction = <w>^2/<w^2>, the effective fraction of a weighted sample.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import logsumexp

rng = np.random.default_rng(12345)
CHAINS = 128


def build_cell(dims):
    """Neighbour tables and independent update blocks of a periodic fcc cell."""
    dims = np.array(dims)
    coords = np.array(list(np.ndindex(*dims)))
    shells = {2: [], 4: [], 6: []}
    for v in itertools.product(range(-2, 3), repeat=3):
        p, q, r = v
        d2 = (q + r)**2 + (p + r)**2 + (p + q)**2
        if d2 in shells:
            shells[d2].append(v)
    assert [len(shells[k]) for k in (2, 4, 6)] == [12, 6, 24]

    def table(vectors):
        return np.array([np.ravel_multi_index(((coords + np.array(v)) % dims).T,
                                              tuple(dims)) for v in vectors]).T
    near = shells[2]
    corners = [(a, b) for a, b in itertools.combinations(near, 2)
               if tuple(np.subtract(a, b)) in near]
    assert len(corners) == 24
    n1, n2, n3 = (table(shells[k]) for k in (2, 4, 6))
    tj, tk = table([c[0] for c in corners]), table([c[1] for c in corners])
    colour = -np.ones(len(coords), int)
    for i in range(len(coords)):
        used = set(colour[n1[i]]) | set(colour[n2[i]])
        colour[i] = next(c for c in range(100) if c not in used)
    blocks = []
    for c in range(colour.max() + 1):
        sites = np.where(colour == c)[0]
        blocks.append((sites, n1[sites], n2[sites], tj[sites], tk[sites]))
    return dict(N=len(coords), n1=n1, n2=n2, n3=n3, tj=tj, tk=tk, blocks=blocks)


def statistics(cell, s):
    """Cluster sums and M for spin columns s of shape (sites, configurations)."""
    i8 = np.int8
    fields = [(s[cell['n1']].sum(1, dtype=i8), 2),
              (s[cell['n2']].sum(1, dtype=i8), 2),
              ((s[cell['tj']] * s[cell['tk']]).sum(1, dtype=i8), 3),
              (s[cell['n3']].sum(1, dtype=i8), 2)]
    T = np.array([(s * f).sum(0, dtype=np.int32) / k for f, k in fields]).T
    return T, s.sum(0, dtype=np.int32).astype(float)


def simulate(cell, lam, h, m0, measurements, burn=60):
    """Heat-bath sampling of independent chains; two sweeps per measurement."""
    i8 = np.int8
    s = np.where(rng.random((cell['N'], CHAINS)) < (1 + m0) / 2, 1, -1).astype(i8)
    Ts, Ms = [], []
    for sweep in range(burn + 2 * measurements):
        for sites, a, b, tj, tk in cell['blocks']:
            f = (lam[0] * s[a].sum(1, dtype=i8) + lam[1] * s[b].sum(1, dtype=i8)
                 + lam[2] * (s[tj] * s[tk]).sum(1, dtype=i8) - h)
            s[sites] = np.where(rng.random(f.shape) < 1 / (1 + np.exp(2 * f)), 1, -1)
        if sweep >= burn and (sweep - burn) % 2 == 1:
            T, M = statistics(cell, s)
            Ts.append(T)
            Ms.append(M)
    return dict(N=cell['N'], lam=np.array(lam), h=h, T=np.concatenate(Ts),
                M=np.concatenate(Ms), chain=np.tile(np.arange(CHAINS), len(Ms)))


def reweight(run, lam, m0, keep=None):
    """Phi, h and Kish fraction at coefficients lam and mean spin m0."""
    T, M = (run['T'], run['M']) if keep is None else (run['T'][keep], run['M'][keep])
    N, target = run['N'], m0 * run['N']
    base = -(T @ (np.asarray(lam) - run['lam']))
    Mc = M - M.mean()
    h_linear = run['h'] + (target - M.mean() - np.mean(base * Mc)) / np.mean(Mc**2)
    h = h_linear
    for _ in range(40):
        a = base + (h - run['h']) * M
        w = np.exp(a - a.max())
        w /= w.sum()
        mean = w @ M
        var = w @ (M - mean)**2
        if abs(mean - target) < 1e-6 * N:
            return (N - target**2 / N) / var, h, 1 / (len(M) * (w @ w))
        h += np.clip((target - mean) / (var + 1e-12), -0.1, 0.1)
    return np.nan, h_linear, 0.0


def jackknife(run, lam, m0, groups=16):
    """Standard error of Phi from leaving out groups of independent chains."""
    g = run['chain'] * groups // CHAINS
    p = np.array([reweight(run, lam, m0, g != k)[0] for k in range(groups)])
    return np.sqrt((groups - 1) * np.mean((p - p.mean())**2))


def log_mean_weight(run, lam, h):
    a = -(run['T'] @ (lam - run['lam'])) + (h - run['h']) * run['M']
    return logsumexp(a) - np.log(len(a))


def closure(run0, run1):
    return (log_mean_weight(run0, run1['lam'], run1['h'])
            + log_mean_weight(run1, run0['lam'], run0['h']))


def mean_field_h(lam, m):
    return np.arctanh(m) + 12*lam[0]*m + 6*lam[1]*m + 24*lam[2]*m*m


def posterior(X, y, noise, prior_sd):
    cov = np.linalg.inv(X.T @ X / noise**2 + np.diag(1 / np.asarray(prior_sd)**2))
    return cov @ X.T @ y / noise**2, cov


# ---- model inputs ----
temperature, x_B = 1000.0, 0.30
m0 = 2 * x_B - 1
kT = const.k * temperature / const.e * 1e3           # meV
true_coeff = np.array([20.0, 5.0, -3.5, -0.5, 0.3])  # meV
noise, n_train, n_draws, threshold = 1.5, 40, 300, 0.5
prior_sd = np.array([100.0, 100.0, 10.0, 10.0, 10.0])

# ---- exact enumeration of a 16-site cell ----
small = build_cell((2, 2, 4))
codes = np.arange(2**16)
all_spins = (2 * ((codes[None, :] >> np.arange(16)[:, None]) & 1) - 1).astype(np.int8)
T_all, M_all = statistics(small, all_spins)


def exact_phi(lam, m, point=0.0):
    u = -(T_all @ lam) - point * M_all

    def mean_m(h):
        a = u + h * M_all
        p = np.exp(a - a.max())
        return (p @ M_all) / p.sum() / 16
    h = brentq(lambda t: mean_m(t) - m, -4, 4, xtol=1e-13)
    return (1 - m*m) * 2e-4 / (mean_m(h + 1e-4) - mean_m(h - 1e-4))


def log_Z(lam, h):
    return logsumexp(-(T_all @ lam) + h * M_all)


lam_a = np.array([-0.040, -0.006, 0.0035, 0.0])
lam_b = np.array([-0.055, -0.010, 0.0080, 0.0])
run_a = simulate(small, lam_a, mean_field_h(lam_a, m0), m0, 300)
phi_rw, h_b, kish_mc = reweight(run_a, lam_b, m0)
phi_exact = exact_phi(lam_b, m0)
kish_exact = np.exp(2*log_Z(lam_b, h_b) - log_Z(lam_a, run_a['h'])
                    - log_Z(2*lam_b - lam_a, 2*h_b - run_a['h']))
# tolerances: sampling error of a variance from some ten thousand samples
assert abs(phi_rw / phi_exact - 1) < 0.05
assert abs(kish_mc / kish_exact - 1) < 0.05
assert abs(exact_phi(lam_b, m0, point=0.3) - phi_exact) < 1e-6
print(f"16-site cell: Phi enumerated {phi_exact:.4f}, reweighted {phi_rw:.4f}")
print(f"16-site cell: Kish from Z {kish_exact:.4f}, from sample {kish_mc:.4f}")

# ---- a trapped chain: good Kish fraction, missing basin ----
# No chain is run: exact sums over one basin stand in for its samples.
lam_t, h_t = np.array([-0.15, 0, 0, 0]), -0.05
p0 = np.exp(-(T_all @ lam_t) - log_Z(lam_t, 0.0))
p1 = np.exp(-(T_all @ lam_t) + h_t * M_all - log_Z(lam_t, h_t))
A = M_all > 0
w = np.exp(h_t * M_all)
pA = p0[A] / p0[A].sum()
kish_trap = (pA @ w[A])**2 / (pA @ w[A]**2)
product_trap = (pA @ w[A]) * (p1 @ (1 / w))
assert kish_trap > 0.9 and product_trap < 0.7
assert abs(product_trap - p1[A].sum() / p0[A].sum()) < 1e-10
print(f"Trapped chain: Kish {kish_trap:.4f}, closure product {product_trap:.4f}")
print(f"Trapped chain: target probability of visited basin {p1[A].sum():.4f}")

# ---- Bayesian regression on synthetic energies ----
fractions = np.linspace(0.1, 0.9, n_train)
train = np.where(rng.random((16, n_train)) < fractions, 1, -1).astype(np.int8)
T_tr, M_tr = statistics(small, train)
X = np.column_stack([np.ones(n_train), M_tr / 16, T_tr[:, :3] / 16])
y = X @ true_coeff + noise * rng.standard_normal(n_train)
mean, cov = posterior(X, y, noise, prior_sd)
sd = np.sqrt(np.diag(cov))
chi2 = np.sum((y - X @ mean)**2) / noise**2 / (n_train - 5)
assert 0.4 < chi2 < 1.8

X2, prior2 = X[:, [2, 4]], np.array([1.0, 0.5])
mu2, cov2 = posterior(X2, y, noise, prior2)
g1, g2 = (mu2[i] + np.sqrt(cov2[i, i]) * np.linspace(-8, 8, 201) for i in (0, 1))
G1, G2 = np.meshgrid(g1, g2, indexing='ij')
log_p = -0.5 * (G1 / prior2[0])**2 - 0.5 * (G2 / prior2[1])**2
for row, energy in zip(X2, y):
    log_p -= 0.5 * ((energy - row[0] * G1 - row[1] * G2) / noise)**2
P = np.exp(log_p - log_p.max())
P /= P.sum()
mq = np.array([(P * G1).sum(), (P * G2).sum()])
cq = np.array([[(P*(a - i)*(b - j)).sum() for b, j in ((G1, mq[0]), (G2, mq[1]))]
               for a, i in ((G1, mq[0]), (G2, mq[1]))])
assert np.allclose(mq, mu2, atol=1e-6) and np.allclose(cq, cov2, atol=1e-6)

print(f"Temperature {temperature:.0f} K, kT {kT:.3f} meV, x_B {x_B:.2f}")
print(f"Training: {n_train} structures, noise {noise} meV/site, "
      f"reduced chi2 {chi2:.3f}")
print("Prior sd (V0, Vp, J1, J2, J3):", prior_sd, "meV")
for name, t, a, b in zip(("V0", "Vp", "J1", "J2", "J3"), true_coeff, mean, sd):
    print(f"{name}: generating {t:.2f}, posterior {a:.3f} +- {b:.3f} meV")

# ---- reference run and posterior draws ----
cell = build_cell((6, 6, 6))
lam_ref = np.append(mean[2:], 0.0) / kT
pilot = simulate(cell, lam_ref, mean_field_h(lam_ref, m0), m0, 40)
ref = simulate(cell, lam_ref, reweight(pilot, lam_ref, m0)[1], m0, 200)
phi_ref, h_ref, _ = reweight(ref, lam_ref, m0)
err_ref = jackknife(ref, lam_ref, m0)
chol = np.linalg.cholesky(cov[2:, 2:])
draws = mean[2:] + rng.standard_normal((n_draws, 3)) @ chol.T
lams = np.column_stack([draws, np.zeros(n_draws)]) / kT
first = np.array([reweight(ref, l, m0) for l in lams])
phi, h_draw, kish = first.T.copy()
passed_first = first[:, 2] >= threshold

# coefficient metric: fluctuation of the cluster sums not explained by M
Mc = ref['M'] - ref['M'].mean()
Tc = ref['T'] - ref['T'].mean(0)
Tc = Tc - np.outer(Mc, Mc @ Tc / (Mc @ Mc))
metric = Tc.T @ Tc / len(Mc)
extra = 0
while (kish < threshold).any() and extra < 7:
    failed = np.where(kish < threshold)[0]
    diff = lams[failed][:, None] - lams[failed][None]
    near = np.einsum('ijk,kl,ijl->ij', diff, metric, diff) < 0.5
    k = failed[np.argmax(near.sum(1))]
    new = simulate(cell, lams[k], h_draw[k], m0, 200)
    extra += 1
    for j in failed:
        trial = reweight(new, lams[j], m0)
        if trial[2] > kish[j]:
            phi[j], h_draw[j], kish[j] = trial
assert (kish >= threshold).all() and np.isfinite(phi).all()

print(f"Main cell {cell['N']} sites, {CHAINS} chains, {len(ref['M'])} samples per run")
print(f"Phi at posterior mean {phi_ref:.4f} +- {err_ref:.4f} (sampling error, probably low)")
print(f"Draws {n_draws}, Kish threshold {threshold}, "
      f"failed on first run {np.sum(~passed_first)}")
print(f"First-run Kish: median {np.median(first[:, 2]):.3f}, "
      f"minimum {first[:, 2].min():.3f}")
print(f"Extra reference runs {extra}, final minimum Kish {kish.min():.3f}")
lo, hi = np.percentile(phi, [2.5, 97.5])
print(f"Posterior Phi: mean {phi.mean():.4f}, sd {phi.std(ddof=1):.4f}")
print(f"Posterior Phi: 95% interval {lo:.4f} to {hi:.4f}")
print(f"Relative sd of Phi {100 * phi.std(ddof=1) / phi.mean():.1f} %")
kept = phi[passed_first]
print(f"Failed draws discarded: mean {kept.mean():.4f}, sd {kept.std(ddof=1):.4f}")
step = 0.2
grad = np.array([(reweight(ref, lam_ref + step*e/kT, m0)[0]
                  - reweight(ref, lam_ref - step*e/kT, m0)[0]) / (2*step)
                 for e in np.eye(4)[:3]])
print("dPhi/dJ1, dPhi/dJ2, dPhi/dJ3:", np.round(grad, 4), "per meV")
print(f"Linear propagation: sd {np.sqrt(grad @ cov[2:, 2:] @ grad):.4f}")

# ---- independent run at the hardest draw accepted from the first run ----
hard = np.where(passed_first)[0][np.argmin(first[passed_first, 2])]
direct = simulate(cell, lams[hard], first[hard, 1], m0, 200)
phi_dir = reweight(direct, lams[hard], m0)[0]
e_rw, e_dir = jackknife(ref, lams[hard], m0), jackknife(direct, lams[hard], m0)
gap = closure(ref, direct)
assert abs(phi_dir - first[hard, 0]) < 5 * np.hypot(e_rw, e_dir)
assert abs(gap) < 0.06   # sampling error of two mean weights
print(f"Hardest accepted draw: J = {np.round(draws[hard], 3)} meV, "
      f"Kish {first[hard, 2]:.3f}")
print(f"  Phi reweighted {first[hard, 0]:.4f} +- {e_rw:.4f}, "
      f"direct {phi_dir:.4f} +- {e_dir:.4f}")
print(f"  log closure {gap:.4f}")
a = -(ref['T'] @ (lams[hard] - lam_ref)) + (first[hard, 1] - ref['h']) * ref['M']
print(f"  variance of ln w {a.var():.3f}, -ln Kish {-np.log(first[hard, 2]):.3f}")

# ---- deliberately excessive shift ----
# The Kish fraction measured here is far above the true one: the reference run
# misses the mostly B-rich states that dominate the mean squared weight.
shift = -2.5
lam_s = lam_ref + np.array([shift / kT, 0, 0, 0])
phi_s, h_s, kish_s = reweight(ref, lam_s, m0)
far = simulate(cell, lam_s, h_s, m0, 200)
phi_far = reweight(far, lam_s, m0)[0]
assert kish_s < threshold
print(f"J1 shifted by {shift} meV: Kish {kish_s:.4f}, log closure "
      f"{closure(ref, far):.3f}")
print(f"  Phi reweighted {phi_s:.4f} +- {jackknife(ref, lam_s, m0):.4f}, "
      f"direct {phi_far:.4f} +- {jackknife(far, lam_s, m0):.4f}")

# ---- cell size: overlap exponent and finite-size error ----
cell64 = build_cell((4, 4, 4))
run64 = simulate(cell64, lam_ref, h_ref, m0, 300)
phi64 = reweight(run64, lam_ref, m0)[0]
kish64 = reweight(run64, lams[hard], m0)[2]
ratio = np.log(first[hard, 2]) / np.log(kish64)
# tolerance: periodic-image corrections of the small cell and sampling error
assert abs(ratio / (216 / 64) - 1) < 0.25
print(f"64 sites: Kish {kish64:.3f}; ln Kish ratio {ratio:.3f}, "
      f"site ratio {216 / 64:.3f}")
print(f"64 sites: Phi {phi64:.4f} +- {jackknife(run64, lam_ref, m0):.4f}")

# ---- sizes of neglected effects, from rough typical inputs ----
# The third-shell change holds the other coefficients fixed. Refitting them
# absorbs about nine tenths of it, so the error from omitting the term is
# roughly ten times smaller. The vacancy fraction leaves out formation entropy.
J_third, s_vib, mismatch, modulus, a_fcc, E_vac = 0.1, 0.2, 0.025, 200.0, 0.36, 1.2
d3 = reweight(ref, lam_ref + np.array([0, 0, 0, J_third / kT]), m0)[0] - phi_ref
xx = x_B * (1 - x_B)
d_coh = xx * 2 * mismatch**2 * modulus*1e9 * (a_fcc*1e-9)**3/4 / (const.k*temperature)
print(f"Third-shell pair {J_third} meV: change of Phi {d3:+.4f}")
print(f"Excess vibrational entropy {s_vib} k x(1-x): change {2 * s_vib * xx:+.4f}")
print(f"Coherency inputs: mismatch {mismatch}, modulus {modulus:.0f} GPa, "
      f"a {a_fcc} nm")
print(f"Coherency strain: change of Phi {d_coh:+.4f}")
print(f"Vacancy fraction for {E_vac} eV: {np.exp(-E_vac * 1e3 / kT):.1e}")
print("checks complete")
```

Running it gives:

```
16-site cell: Phi enumerated 0.3694, reweighted 0.3632
16-site cell: Kish from Z 0.8559, from sample 0.8519
Trapped chain: Kish 0.9789, closure product 0.3824
Trapped chain: target probability of visited basin 0.1905
Temperature 1000 K, kT 86.173 meV, x_B 0.30
Training: 40 structures, noise 1.5 meV/site, reduced chi2 1.084
Prior sd (V0, Vp, J1, J2, J3): [100. 100.  10.  10.  10.] meV
V0: generating 20.00, posterior 19.356 +- 0.292 meV
Vp: generating 5.00, posterior 4.713 +- 0.760 meV
J1: generating -3.50, posterior -3.383 +- 0.191 meV
J2: generating -0.50, posterior -0.731 +- 0.294 meV
J3: generating 0.30, posterior 0.512 +- 0.160 meV
Main cell 216 sites, 128 chains, 25600 samples per run
Phi at posterior mean 0.4919 +- 0.0028 (sampling error, probably low)
Draws 300, Kish threshold 0.5, failed on first run 0
First-run Kish: median 0.985, minimum 0.867
Extra reference runs 0, final minimum Kish 0.867
Posterior Phi: mean 0.4911, sd 0.0258
Posterior Phi: 95% interval 0.4439 to 0.5419
Relative sd of Phi 5.2 %
Failed draws discarded: mean 0.4911, sd 0.0258
dPhi/dJ1, dPhi/dJ2, dPhi/dJ3: [ 0.1055  0.0559 -0.1442] per meV
Linear propagation: sd 0.0253
Hardest accepted draw: J = [-3.805 -0.041  0.827] meV, Kish 0.867
  Phi reweighted 0.4430 +- 0.0029, direct 0.4435 +- 0.0052
  log closure -0.0014
  variance of ln w 0.149, -ln Kish 0.142
J1 shifted by -2.5 meV: Kish 0.1221, log closure -0.012
  Phi reweighted 0.2417 +- 0.0122, direct 0.2434 +- 0.0025
64 sites: Kish 0.958; ln Kish ratio 3.297, site ratio 3.375
64 sites: Phi 0.4969 +- 0.0044
Third-shell pair 0.1 meV: change of Phi +0.0231
Excess vibrational entropy 0.2 k x(1-x): change +0.0840
Coherency inputs: mismatch 0.025, modulus 200 GPa, a 0.36 nm
Coherency strain: change of Phi +0.0444
Vacancy fraction for 1.2 eV: 9.0e-07
checks complete
```
